# How much current do the L valleys carry over a GaAs barrier?

## Problem

A metal makes a Schottky contact to the (100) face of n-type GaAs at 300 K. The Gamma valley is isotropic with mass \(m_\Gamma=0.067\,m_0\). The L valleys lie \(\Delta=0.29\) eV higher; they are ellipsoids along the \(\langle111\rangle\) directions with longitudinal mass \(m_l=1.9\,m_0\) and transverse mass \(m_t=0.075\,m_0\). Electrons reach the metal by thermionic emission. What is the ratio of the L current to the Gamma current?

The model assumes the following:

- The bands are parabolic and the statistics are Boltzmann.
- All valleys share one quasi-Fermi level up to the barrier top.
- \(\Delta\) is the same at every depth.
- An electron conserves its energy and its wavevector parallel to the interface while it crosses the barrier region.
- Every electron that passes the top enters the metal.

## A tempting solution

The current should follow the number of electrons available. For a valley with inverse mass tensor \(W\), whose edge lies at \(E_v\) above the Fermi level, the density is

\[
n_v=\frac{2}{(2\pi)^3}e^{-E_v/kT}\int d^3k\;e^{-\hbar^2\mathbf k\cdot W\mathbf k/2kT}
=2\left(\frac{kT}{2\pi\hbar^2}\right)^{3/2}\frac{e^{-E_v/kT}}{\sqrt{\det W}} .
\]

Here \(\mathbf k\) is measured from the valley minimum and the 2 counts spin. For an ellipsoid \(1/\det W=m_lm_t^2\), and for Gamma it is \(m_\Gamma^3\). There are four L valleys, so

\[
\frac{n_L}{n_\Gamma}=4\sqrt{\frac{m_lm_t^2}{m_\Gamma^3}}\;e^{-\Delta/kT}=3.2\times10^{-4},
\]

and this is taken as the current ratio.

## Where it fails

The density ratio is right, but a current is a density times a speed, here the mean outward speed along the interface normal. That speed depends on the mass along the normal, which differs between the valleys. The density contains only \(\det W\), which does not change when the crystal is turned. The argument would therefore give the same current ratio for every face, although a tilted ellipsoid moves differently along different normals. The flux itself has to be calculated.

## The right solution

**Flux of one valley.** Let \(x\) be the normal, pointing towards the metal, and let \(\phi_v\) be the height of the valley edge at the barrier top above the Fermi level. Without collisions, the occupation is constant along a trajectory. In the bulk it depends on total energy alone, and every outward-moving state at the top is fed from the bulk, so the outward half of the distribution at the top is still Maxwellian. With \(\varepsilon=\hbar^2\mathbf k\cdot W\mathbf k/2\), the current density from semiconductor to metal at zero bias has magnitude

\[
J_v=q\,\frac{2}{(2\pi)^3}\int_{v_x>0}d^3k\;v_x\,e^{-(\phi_v+\varepsilon)/kT},
\qquad v_x=\frac1\hbar\frac{\partial\varepsilon}{\partial k_x}.
\]

**Integral over \(k_x\).** Hold the parallel wavevector \(\mathbf p=(k_y,k_z)\) fixed. Then \(\varepsilon\) is an upward parabola in \(k_x\), and \(v_x>0\) selects the branch from its minimum \(\varepsilon_{\min}(\mathbf p)\) to infinity. On this branch \(v_x\,dk_x=d\varepsilon/\hbar\), so

\[
\int_{v_x>0}v_x\,e^{-\varepsilon/kT}dk_x=\frac1\hbar\int_{\varepsilon_{\min}}^{\infty}e^{-\varepsilon/kT}d\varepsilon=\frac{kT}{\hbar}\,e^{-\varepsilon_{\min}/kT}.
\]

For a tilted ellipsoid the minimum is not at \(k_x=0\), but the result needs only its energy.

**Minimum energy.** Split \(W\) into \(W_{xx}\), the vector \(\mathbf w=(W_{xy},W_{xz})\) and the \(2\times2\) parallel block \(B\). Completing the square gives

\[
\mathbf k\cdot W\mathbf k=W_{xx}\Big(k_x+\frac{\mathbf w\cdot\mathbf p}{W_{xx}}\Big)^2+\mathbf p\cdot S\,\mathbf p,
\qquad S=B-\frac{\mathbf w\mathbf w^{T}}{W_{xx}} .
\]

The first term vanishes at the minimum, so \(\varepsilon_{\min}=\hbar^2\mathbf p\cdot S\mathbf p/2\). The shift of \(k_x\) is a shear with unit determinant, hence \(\det W=W_{xx}\det S\).

**Integral over \(\mathbf p\).** In two dimensions \(\int d^2p\,e^{-\mathbf p\cdot A\mathbf p/2}=2\pi/\sqrt{\det A}\). With \(A=\hbar^2S/kT\), \(\sqrt{\det A}=(\hbar^2/kT)\sqrt{\det S}\), and

\[
J_v=\frac{q}{4\pi^3}\cdot\frac{kT}{\hbar}\cdot\frac{2\pi kT}{\hbar^2\sqrt{\det S}}\,e^{-\phi_v/kT}
=\frac{q(kT)^2}{2\pi^2\hbar^3}\sqrt{\frac{W_{xx}}{\det W}}\;e^{-\phi_v/kT}.
\]

Inserting \(\hbar^3=h^3/8\pi^3\) gives the Richardson form

\[
J_v=A_0T^2\,\frac{m_{\rm em}}{m_0}\,e^{-\phi_v/kT},\qquad
A_0=\frac{4\pi qm_0k^2}{h^3},\qquad
m_{\rm em}=\sqrt{\frac{W_{xx}}{\det W}} .
\]

The emission mass \(m_{\rm em}\) has a geometric meaning. The region \(\varepsilon_{\min}(\mathbf p)\le\varepsilon\) is the shadow of the constant-energy ellipsoid on the interface plane, and its area is \(2\pi\varepsilon\,m_{\rm em}/\hbar^2\). A valley emits in proportion to its shadow.

**Ellipsoid at an angle.** If the long axis makes an angle \(\theta\) with the normal, then \(W_{xx}=\cos^2\theta/m_l+\sin^2\theta/m_t\). Multiplying by \(1/\det W=m_lm_t^2\),

\[
m_{\rm em}^2=m_t^2\cos^2\theta+m_lm_t\sin^2\theta .
\]

Seen end-on, the ellipsoid has emission mass \(m_t\); seen from the side, \(\sqrt{m_lm_t}\). For the isotropic Gamma valley \(m_{\rm em}=m_\Gamma\).

**Counting valleys.** The eight L points are \((\pi/a)(\pm1,\pm1,\pm1)\), with \(a\) the lattice constant. Opposite points differ by a reciprocal lattice vector and are the same state, which leaves four whole valleys. The normal [100] makes \(\cos^2\theta=1/3\) with each axis. The L barrier is \(\phi_\Gamma+\Delta\), so

\[
\boxed{\frac{J_L}{J_\Gamma}=\frac{4}{m_\Gamma}\sqrt{\frac{m_t^2+2m_lm_t}{3}}\;e^{-\Delta/kT}}
\]

In this model, bias does not alter the ratio. A forward voltage \(V\) multiplies each outward current by \(e^{qV/kT}\). The return current from the metal equals the zero-bias outward current, valley by valley, by detailed balance. Each net current thus carries the same factor \(e^{qV/kT}-1\).

## Numbers

One L valley has

\[
\frac{m_{\rm em}}{m_0}=\sqrt{\frac{0.075^2+2(1.9)(0.075)}{3}}=0.311,
\]

and four have 1.245. Division by 0.067 gives 18.58. With \(kT=0.02585\) eV, \(\Delta/kT=11.218\) and the Boltzmann factor is \(1.343\times10^{-5}\). Hence

\[
\frac{J_L}{J_\Gamma}=18.58\times1.343\times10^{-5}=2.5\times10^{-4}.
\]

Direct summation of the flux integral over a three-dimensional grid of wavevectors gives \(2.498\times10^{-4}\), against \(2.496\times10^{-4}\) from the formula.

The Richardson constant of the four L valleys together is 150 A/(cm² K²), far above the 8.05 A/(cm² K²) of Gamma. The higher barrier more than cancels this advantage. For a Gamma barrier of 0.80 eV, a rough typical value, the saturation current densities are \(2.6\times10^{-8}\) A/cm² for Gamma and \(6.6\times10^{-12}\) A/cm² for L.

## Repairing the first argument

The completed square also gives \(\varepsilon=\varepsilon_{\min}+v_x^2/(2W_{xx})\), because \(v_x=\hbar W_{xx}(k_x+\mathbf w\cdot\mathbf p/W_{xx})\). In a full Maxwellian, \(v_x\) is therefore Gaussian with variance \(\sigma^2=kT\,W_{xx}\), and the outward flux per electron is

\[
\int_0^\infty\frac{v\,e^{-v^2/2\sigma^2}}{\sigma\sqrt{2\pi}}\,dv=\frac{\sigma}{\sqrt{2\pi}}=\sqrt{\frac{kT\,W_{xx}}{2\pi}} .
\]

The missing factor is \(\sqrt{m_\Gamma W_{xx}}\). For L on (100), \(1/W_{xx}=0.110\,m_0\), so the factor is \(\sqrt{0.067/0.1103}=0.779\). Then \(3.203\times10^{-4}\times0.779=2.5\times10^{-4}\), as found above. The tempting answer was 28 % above the right one.

The (111) face shows the dependence on orientation. One valley is seen end-on, with emission mass \(0.075\,m_0\). The other three have \(\cos^2\theta=1/9\) and \(m_{\rm em}=\sqrt{(m_t^2+8m_lm_t)/9}=0.357\,m_0\) each. The sum is \(1.145\,m_0\) and the ratio falls to \(2.3\times10^{-4}\), with unchanged populations.

## How far the number can be trusted

**Offset and temperature.** With all else fixed, an offset of 0.27 eV gives \(5.4\times10^{-4}\) and one of 0.31 eV gives \(1.2\times10^{-4}\). An error of 0.02 eV thus matters more than the choice of face. With offset and masses held fixed, the ratio rises to \(4.1\times10^{-3}\) at 400 K and \(2.2\times10^{-2}\) at 500 K; it passes 1 % at about 447 K.

**Non-parabolic Gamma valley.** Let \(\varepsilon(1+\alpha\varepsilon)=\hbar^2k^2/2m_\Gamma\). The shadow area then grows as \(\varepsilon(1+\alpha\varepsilon)\), and its Boltzmann-weighted integral is larger by the factor

\[
\frac{\int_0^\infty\varepsilon(1+\alpha\varepsilon)e^{-\varepsilon/kT}d\varepsilon}{\int_0^\infty\varepsilon\,e^{-\varepsilon/kT}d\varepsilon}=1+2\alpha kT .
\]

The two-band estimate \(\alpha=(1-m_\Gamma/m_0)^2/E_g\), with a gap \(E_g\) of roughly 1.42 eV, gives 0.613 eV⁻¹. The Gamma current rises by 3 % and, if the L valleys are kept parabolic, the ratio drops to \(2.4\times10^{-4}\). The same \(\alpha\) in the L valleys would cancel this change.

**Tunnelling in a real diode.** The masses, offset and barrier used here are in the usual range for GaAs diodes. Passage over the barrier is not purely classical, however: some electrons tunnel through its upper part, more so at higher doping, and some with enough energy to pass are reflected. A semiclassical estimate at zero bias, for a depletion barrier rounded by the image force, gives these factors relative to classical emission over the same rounded barrier:

| Doping (cm⁻³) | Gamma | L | Ratio with these factors |
|---|---|---|---|
| \(10^{16}\) | 1.18 | 1.11 | \(2.4\times10^{-4}\) |
| \(10^{17}\) | 2.58 | 1.85 | \(1.8\times10^{-4}\) |

In this estimate Gamma gains more because its mass along the normal is smaller.

The factors show the trend with doping, not precise corrections. The semiclassical method needs a potential that varies slowly over a wavelength. Here the barrier top lies only 1 to 3 nm from the metal, while \(1/k\) for a Gamma electron \(kT\) above the top is 4.7 nm. The method therefore underestimates the reflection near the metal. Solving the effective-mass wave equation for a free-electron metal, with its band bottom 5 eV below the Fermi level, parallel wavevector conserved, and the wave function and its normal derivative divided by the mass continuous at the interface, gives factors of roughly 0.8 (Gamma) and 0.7 (L) at \(10^{16}\) cm⁻³, and 2.7 and 1.6 at \(10^{17}\) cm⁻³. The ratios become roughly \(2\times10^{-4}\) and \(1.5\times10^{-4}\), and they shift again with bias, which changes the field at the barrier top, and with the choice of metal: band bottoms from 3 to 11.7 eV give \(2.3\) to \(2.0\times10^{-4}\) at \(10^{16}\) cm⁻³ and \(1.7\) to \(1.3\times10^{-4}\) at \(10^{17}\) cm⁻³. The image potential must be cut off near the metal; cutoffs from 0.005 to 0.3 nm move the Gamma factor at \(10^{17}\) cm⁻³ between 2.7 and 2.55 and the ratios by about 4 %. Image lowering itself, 0.022 eV at \(10^{16}\) cm⁻³, is common to both valleys and cancels in the ratio. At this doping it would more than double both saturation currents quoted above, which omit it.

**Smaller effects.** X valleys, with rough masses of 1.3 and 0.23 \(m_0\) and a rough offset of 0.48 eV, add \(1.7\times10^{-7}\) of the Gamma current. The occupation at the top of the Gamma barrier is about \(4\times10^{-14}\), so Boltzmann statistics are safe there.

**What the main result leaves out.** On (100) an L electron carries a parallel wavevector \(\sqrt2\,\pi/a=7.9\) nm⁻¹, for \(a\) roughly 0.565 nm. In a free-electron metal with parallel wavevector conserved, this alone takes 2.4 eV of kinetic energy, so the electron must arrive at least that far above the bottom of the metal's band. Even then its transmission may differ from that of a Gamma electron. Under bias, collisions in the depletion region could also drive the quasi-Fermi levels of the valleys apart if exchange between the valleys is too slow, and this would change the L share. The collisionless picture needs a mean free path longer than the distance over which the barrier falls by \(kT\), about 6 nm at \(10^{16}\) cm⁻³. Gamma electrons meet this easily; L electrons, with a mean free path of 4 to 11 nm for a rough mobility of 200 to 500 cm²/(V s), meet it only marginally. Neither effect is included in \(2.5\times10^{-4}\), which is the result for full transmission and a common quasi-Fermi level. The numerical output below lists the values used for that result.

## Computed values

```
Temperature: 300 K, kT = 0.02585 eV
Masses Gamma, L long., L trans.: 0.067, 1.9, 0.075 m0
L offset: 0.29 eV; Gamma barrier: 0.8 eV
Free-electron Richardson constant: 120.17 A/(cm2 K2)
Emission mass, one L valley on (100): 0.3112 m0
Emission mass, four L valleys on (100): 1.2450 m0
  same by flux quadrature: 1.2450 m0
Gamma emission mass by quadrature: 0.06694 m0
Richardson constant Gamma: 8.052 A/(cm2 K2)
Richardson constant, four L: 149.6 A/(cm2 K2)
Emission-mass ratio L/Gamma: 18.582
offset/kT: 11.2177
Boltzmann factor exp(-offset/kT): 1.3434e-05
Current ratio L/Gamma, formula: 2.496e-04
Current ratio L/Gamma, quadrature: 2.498e-04
Saturation current Gamma: 2.635e-08 A/cm2
Saturation current L: 6.577e-12 A/cm2
Barrier test at 2 kT: passed 0.1353, exp(-2) 0.1353
Population ratio L/Gamma: 3.203e-04
L mass for motion along the normal: 0.1103 m0
Normal speed ratio L/Gamma: 0.7793
Emission mass, four L valleys on (111): 1.1453 m0
Current ratio on (111): 2.297e-04
Current ratio for offset 0.27 eV: 5.41e-04
Current ratio for offset 0.31 eV: 1.15e-04
Current ratio at 400 K: 4.12e-03
Current ratio at 500 K: 2.22e-02
Temperature for a 1 % L share of Gamma: 447 K
Gap used for non-parabolicity: 1.42 eV, alpha = 0.613 1/eV
Gamma current factor, non-parabolic: 1.0317
Current ratio with that factor: 2.420e-04
X valleys: offset 0.48 eV, masses 1.3, 0.23 m0
X emission mass: 1.324 m0; X/Gamma current: 1.7e-07
Permittivity 12.9; Gamma density of states 4.35e+17 cm^-3
Doping 1e+16 cm^-3: depletion width 316 nm
  peak field 0.044 MV/cm, image lowering 0.022 eV
  quantum factor Gamma 1.18, L 1.11
  current ratio with these factors 2.35e-04
Doping 1e+17 cm^-3: depletion width 104 nm
  peak field 0.146 MV/cm, image lowering 0.040 eV
  quantum factor Gamma 2.58, L 1.85
  current ratio with these factors 1.79e-04
Occupation at the barrier top: 3.6e-14
Lattice constant 0.565 nm: L parallel wavevector 7.86 1/nm
Free-electron energy of that wavevector: 2.36 eV
```
